Floating potential of a single guard ring: solution with three nodes

Problem

A p⁺ main junction at x = 0 borders an n-type drift layer that fills x > 0. A floating guard ring lies at x = s. The main junction is held at a reverse bias V with respect to the neutral bulk of the layer. Find the reverse bias U between the ring and the bulk from a model with three nodes, evaluate it, and compare it with the solution of Poisson's equation for the continuous layer.

Premises

P1. The problem is static and one-dimensional: all quantities depend on x alone. Charges and capacitances are taken per unit area.

P2. The layer has a uniform permittivity ε and a uniform density N of ionised donors. In the depletion approximation its charge density is ρ = qN for 0 < x < W, where q is the elementary charge. Beyond the depletion edge W it is neutral and free of field. The layer is thicker than W.

P3. The p⁺ side is an equipotential whose charge σₚ sits at x = 0. Built-in potentials are set to zero, so that a potential drop equals a reverse bias.

P4. The ring is a conducting sheet of zero thickness with no contact. Its net charge Q is zero. Question 7 lifts this last condition.

Conventions

Let u(x) be the electrostatic potential of the bulk minus that at x. Then u(0) = V, u(s) = U and u(W) = 0. The electric field points from the bulk towards the main junction, and its strength in that direction is F = −du/dx. Poisson's equation reads

ε d²u/dx² = ρ, or dF/dx = −ρ/ε.   (1)

By Gauss's law, F falls by σ/ε when a sheet of charge σ is crossed in the direction of increasing x. We use the abbreviation

k = qN/(2ε),

so that ρ = 2εk.

Data

The numbers describe a model drift layer for a 4H-SiC diode, with V = 1200 V, N = 10¹⁶ cm⁻³ and s = 2 µm. The relative permittivity is assumed to be 10. All numerical results belong to this model.

Question 1. Reduce the depleted layer to three nodes and write their equations.

Solution. Suppose that depletion has passed the ring, and write d = W − s for the depleted width beyond it. Three positions are needed to state the problem: the junction, where the bias is prescribed, the ring, where it is sought, and the depletion edge, where the field ends. We call them node 0 (x = 0), node 1 (x = s) and node 2 (x = s + d). They bound cell A, of width s, and cell B, of width d.

The model moves the donor charge of each cell to the two ends of that cell, half to each. This keeps both the total charge of the cell and its centre of charge. The nodes then carry the donor charges

σ₀ = ρs/2,   σ₁ = ρ(s + d)/2,   σ₂ = ρd/2.

No charge remains between the nodes, so each cell has a uniform field,

F_A = (V − U)/s,   F_B = U/d.

The cells are thus two plate capacitors in series, with C_A = ε/s and C_B = ε/d, and the ring is their common plate.

Now apply Gauss's law at each node. There is no field to the left of node 0 or to the right of node 2, so

node 0:   −C_A(V − U) = σₚ + ρs/2,   (2)

node 1:   C_A(V − U) − C_B U = ρ(s + d)/2 + Q,   (3)

node 2:   C_B U = ρd/2.   (4)

These are three equations for the three unknowns U, d and σₚ. The width d is an unknown because the depletion edge moves with the bias, and (4) is the condition that the field ends there.

Question 2. Solve the model in closed form for Q = 0 and find the range of the solution.

Solution. Insert C_B = ε/d and ρ = 2εk into (4). This gives

U = kd².   (5)

Add (3) and (4). The term C_B U cancels and leaves

ε(V − U)/s = ρs/2 + ρd,

or

V − U = ks² + 2ksd.   (6)

The first term on the right is the drop caused by the donors of cell A. The second is the drop caused by the donors of cell B, whose entire flux passes through the neutral ring and crosses the gap s. Adding (5) to (6) completes a square:

V = kd² + 2ksd + ks² = k(s + d)².   (7)

The roots are d = −s ± √(V/k). A width cannot be negative, so the lower sign is rejected, and the upper sign is admissible when V is at least the punch-through voltage

V_pt = ks² = qNs²/(2ε).   (8)

For V ≥ V_pt, equation (5) gives √U = d√k, and (7) gives √V = (s + d)√k. Subtraction eliminates d:

√U = √V − s√(qN/(2ε)),   V ≥ V_pt.   (9)

Since s√k = √V_pt, the result can also be written √V = √U + √V_pt. The square roots of the voltages add because each is proportional to a width, and the widths add.

The third unknown follows from the sum of (2), (3) and (4), in which the left sides cancel:

σₚ = −ρ(s + d).   (10)

The p⁺ side therefore balances the whole donor charge of the depleted layer.

For V < V_pt there is a single cell, of width W. The argument that led to (5) now gives V = kW², so W < s. The ring lies in neutral material and U = 0. In this range the right side of (9) is negative and cannot equal √U. The squared form U = (√V − √V_pt)² must therefore be accompanied by the condition V ≥ V_pt. The two branches meet at V = V_pt, where both give U = 0.

Question 3. Evaluate the solution and check the charge balance at the ring.

Solution. The data give

k = 9.048 V/µm²,   V_pt = 36.19 V.

The bias of 1200 V exceeds V_pt, so (9) applies. From (7), the depletion edge lies at W = 11.52 µm, which is d = 9.517 µm beyond the ring. With voltages in volts, (9) reads

√U = 34.64 − 6.016 = 28.63.

Hence the ring is at a reverse bias

U = 819.4 V

to the bulk, and the voltage between the main junction and the ring is V − U = 380.6 V.

For the check, the capacitances are C_A = 4.427 nF/cm² and C_B = 0.9304 nF/cm². The donor charges on the nodes are

σ₀ = 160.2 nC/cm²,
σ₁ = 922.6 nC/cm²,
σ₂ = 762.4 nC/cm².

The flux in cell A is C_A(V − U) = 1684.9 nC/cm², and that in cell B is C_B U = 762.4 nC/cm². The second equals σ₂, as (4) requires. Their difference is 922.6 nC/cm², which equals σ₁, as (3) requires. By (10), the p⁺ side carries σₚ = −1845 nC/cm².

The same formulas give the following values at other biases.

V (V) | W (µm) | U (V) | V − U (V)
20 | 1.49 | 0 | 20
100 | 3.32 | 15.9 | 84.1
300 | 5.76 | 127.8 | 172.2
600 | 8.14 | 341.5 | 258.5
1200 | 11.5 | 819.4 | 380.6

In the first row the bias is below V_pt, depletion has not reached the ring, and the whole bias falls between the junction and the ring.

Question 4. Solve the continuous problem and compare it with the model.

Solution. A sheet with Q = 0 causes no jump in F, and u is continuous across it. Equation (1) can therefore be integrated through the ring. With F(W) = 0 and u(W) = 0, the two integrations give

F(x) = 2k(W − x),   u(x) = k(W − x)².   (11)

The condition u(0) = V fixes W = √(V/k). Throughout the depleted layer, then,

√u(x) = √V − x√k.

The square root of the potential drop is a straight line in x. Setting x = s gives the general statement: under P1 to P4, for any N, ε and s and any V ≥ qNs²/(2ε), the ring bias obeys √U = √V − s√(qN/(2ε)). This is (9). The three-node model reproduces the continuum values of U and W exactly, and the neutral ring takes the potential that the layer would have at x = s without a ring.

Between the nodes the two descriptions differ. In a cell a ≤ x ≤ b of width L = b − a, the model has a straight line u_lin(x) where the continuum has a parabola. The difference vanishes at both ends and has the second derivative −2k, so

u_lin(x) − u(x) = k(x − a)(b − x).   (12)

It is largest at the middle of the cell, where it equals kL²/4. This is V_pt/4 = 9.05 V in cell A and U/4 = 205 V in cell B.

The continuum field is linear in x, so the uniform field of a model cell equals the continuum field at the middle of that cell. In order of increasing x the values are:

at the junction, F(0) = 2.08 MV/cm;
in cell A, F_A = 1.90 MV/cm;
at the ring, F(s) = 1.72 MV/cm;
in cell B, F_B = 0.861 MV/cm;
at the depletion edge, F(W) = 0.

The field at the junction is thus not F_A, which is smaller by ks. The model supplies it through the charge of the p⁺ side: by (10), F(0) = −σₚ/ε = ρW/ε, in agreement with (11).

Question 5. Explain why three nodes suffice, and show that the equal division of the charge is necessary.

Solution. On a cell a ≤ x ≤ b take the two linear weight functions (b − x)/L and (x − a)/L. Each is one at one end of the cell and zero at the other, and their sum is one. Let F_m = [u(a) − u(b)]/L be the mean field of the cell. Multiply (1) by each weight and integrate by parts over the cell. The slopes of the weights are constant, so the remaining integral involves u at the two ends and nowhere else:

∫ ρ (b − x)/L dx = ε[F(a) − F_m],

∫ ρ (x − a)/L dx = ε[F_m − F(b)].   (13)

No approximation has been made. For uniform ρ each integral is ρL/2, which is the share that the model gives to each end.

Write F(s−) and F(s+) for the fields on the inner and outer faces of the ring, the inner face being the one towards the junction. Applied to cells A and B, the identities (13) become

εF(0) = εF_A + ρs/2,   εF(s−) = εF_A − ρs/2,

εF(s+) = εF_B + ρd/2,   εF(W) = εF_B − ρd/2.   (14)

The continuous problem has the three conditions εF(0) = −σₚ, ε[F(s−) − F(s+)] = Q and F(W) = 0. Inserting (14) turns them into (2), (3) and (4), in that order. The continuum values at the nodes therefore satisfy the model's equations, for any Q. This is why no further node is needed.

To test the division, give a fraction θ of each cell's charge to its outer node and 1 − θ to its inner node, with 0 < θ ≤ 1. For Q = 0, equations (3) and (4) are replaced by

C_A(V − U) − C_B U = ρ[θs + (1 − θ)d],   C_B U = θρd.

The steps of Question 2 now give

U = 2θkd²,   V = 2k(θd² + sd + θs²).

The threshold, at d = 0, becomes V_θ = 2θks², and

V − (√U + √V_θ)² = 2ksd(1 − 2θ).   (15)

For d > 0 the square roots add if and only if θ = 1/2. The same value is required for V_θ to equal V_pt.

As an example take θ = 1, which puts each cell's charge on its outer node. The quadratic for d has the positive root d = [√(2(V/k) − 3s²) − s]/2 = 6.96 µm. It gives U = 875.8 V in place of 819.4 V. Keeping the total charge of each cell is therefore insufficient: its centre of charge must be kept too.

Question 6. How does the neutral ring respond to the bias and to the spacing, and what does it do to the field at the junction?

Solution. Squaring (9) gives the voltage across the gap,

V − U = 2√(V V_pt) − V_pt.   (16)

Beyond punch-through this voltage keeps rising, linearly in √V. Differentiation of U = (√V − √V_pt)² at fixed s gives

dU/dV = 1 − √(V_pt/V) = d/(s + d) = C_A/(C_A + C_B).   (17)

A small change of bias is thus shared as in a divider made of the two capacitors. The slope is zero at punch-through, so U joins the branch U = 0 without a kink. At 1200 V the slope is 0.826.

At fixed V the edge W = √(V/k) does not depend on s, and U = k(W − s)². Hence

∂U/∂s = −2kd = −F(s),   (18)

which has the magnitude 172 V/µm for the data. Moving the ring outwards by a distance δ ≤ d lowers U by 2kdδ − kδ². For δ = 0.1 µm the decrease is 17.1 V.

To place the ring at a chosen fraction f of the bias, with 0 < f < 1, set U = fV in (9). The required spacing is

s = W(1 − √f).   (19)

For f = 1/2 at 1200 V it is 3.37 µm. This spacing grows as √V, so a fixed ring divides the bias in a chosen ratio at a single value of V.

Finally, the field at the junction is

F(0) = ρW/ε = 2√(kV).   (20)

It does not contain s. Under P1 to P4 the ring acquires a potential, and the largest field in the layer remains that of the junction without a ring.

Question 7. Let the ring carry a net charge Q. Find what replaces (9), and treat a ring that has given up holes until the field on its inner face is zero.

Solution. Take V > V_pt and −ρd ≤ Q ≤ 0. Equation (4) is unchanged, so U = kd² still holds. The sum of (3) and (4) gains the term Q, and (6) becomes

V − U = ks² + 2ksd + Qs/ε.   (21)

Completing the square as before gives V − Qs/ε = k(s + d)², and so

√U = √(V − Qs/ε) − s√(qN/(2ε)).   (22)

By Question 5 this is also the continuum result. Its right side decreases strictly with Q, so it coincides with (9) if and only if Q = 0. A negative charge raises the reverse bias of the ring. At Q = 0 and fixed V the rate is

∂U/∂Q = −sd/[ε(s + d)] = −1/(C_A + C_B),

as for a charge placed on the common plate of the two capacitors. For the data, C_A + C_B = 5.36 nF/cm².

From (14) and (21), the fields are

F(0) = [ρ(s + d) + Q]/ε,   F(s−) = (ρd + Q)/ε,   F(s+) = ρd/ε.   (23)

The range chosen for Q keeps F(s−) ≥ 0, so the field does not reverse anywhere in the gap. For Q = 0 the field on the inner face is positive and pulls the holes of the ring towards the main junction. The neutrality in P4 is thus a separate premise: it states that no charge has made this passage.

If holes do pass until F(s−) = 0, then (23) gives Q = −ρd. The last two terms of (21) cancel, and

U = V − V_pt.   (24)

For the data this state has U = 1164 V, d = √(U/k) = 11.34 µm and Q = −1817 nC/cm². The field at the junction drops to F(0) = 2ks = 0.362 MV/cm. The largest field now lies on the outer face of the ring, where F(s+) = 2kd = 2.05 MV/cm.

The two states differ in where the flux of cell B ends. With Q = −ρd it ends on the ring, and the gap holds the fixed voltage V_pt = 36.19 V. With Q = 0 it ends on the main junction and adds 2ksd to the gap voltage. That term completes the square in (7) and gives √U = √V − s√(qN/(2ε)), with U = 819.4 V for the model diode at 1200 V.